# Weibull lifetimes from unfinished dielectric tests: censored likelihood and low-percentile bounds

## Definitions and conventions

Let $T$ be the time to breakdown of a capacitor held at one constant voltage and temperature. The Weibull model gives the fraction failed by time $t$ as

$$F(t)=1-e^{-(t/\eta)^\beta},\qquad f(t)=F'(t)=\frac{\beta}{t}\left(\frac t\eta\right)^\beta e^{-(t/\eta)^\beta}.$$

The scale $\eta$ is the time by which a fraction $1-e^{-1}$ has failed. The shape $\beta$ measures how narrow the distribution is. The time $t_p$ by which a fraction $p$ has failed follows from $F(t_p)=p$:

$$t_p=\eta\,k^{1/\beta},\qquad k=-\ln(1-p).$$

With $\mu=\ln\eta$, $\sigma=1/\beta$ and $w=\ln k$, this becomes linear:

$$y_p\equiv\ln t_p=\mu+\sigma w .$$

Device $i$ supplies a time $t_i$ and a flag $\delta_i$, equal to 1 if it failed at $t_i$ and 0 if it was still alive when its test ended (a censored device). There are $r=\sum\delta_i\ge1$ failures. Times inside logarithms are divided by one hour. Two assumptions are made: lives are independent draws from one distribution, and the reason for ending a test carries no information about the remaining life. A "95 % bound" is one-sided.

## Two devices, by hand

One device fails at $t_f$; a second is alive when its test ends at $t_s$. The failure contributes its density. All that is known of the survivor is $T>t_s$, so it contributes $1-F(t_s)$. The log likelihood is

$$l=\ln\beta-\beta\ln\eta+(\beta-1)\ln t_f-\left(\frac{t_f}\eta\right)^\beta-\left(\frac{t_s}\eta\right)^\beta .$$

Setting $\partial l/\partial\ln\eta=-\beta+\beta[(t_f/\eta)^\beta+(t_s/\eta)^\beta]$ to zero gives $\eta^\beta=t_f^\beta+t_s^\beta$. The shape condition is

$$\frac1\beta-\ln\eta+\ln t_f-\sum_{i=f,s}\left(\frac{t_i}\eta\right)^\beta(\ln t_i-\ln\eta)=0 .$$

Since the two powers sum to 1, the terms in $\ln\eta$ cancel. Writing $\ln t_s=\ln t_f+L$ leaves

$$\frac1\beta=\frac{L\,t_s^\beta}{t_f^\beta+t_s^\beta}=\frac{L}{1+e^{-\beta L}}\quad\Rightarrow\quad x=1+e^{-x},\quad x=\beta L .$$

The left side rises with $x$ and the right side falls, so there is one root, and it lies between 1 and 2. If $L\le0$, no positive $\beta$ solves the condition: a survivor withdrawn before the failure cannot limit the shape. With no survivor at all, a single failure would drive $\beta$ to infinity.

From $e^{-x}=x-1$ we have $\eta^\beta=t_f^\beta(1+e^x)=t_f^\beta\,x/(x-1)$, and therefore

$$t_p=t_f\left[\frac{kx}{x-1}\right]^{L/x}.$$

For small $p$ the bracket is below 1, so a longer-lived survivor *lowers* the estimated early percentile. It raises $\eta$, but it also shows a wider spread, and far down the tail the spread wins.

## Any number of devices

The same contributions give

$$l=\sum_i\delta_i\left[\ln\beta-\beta\ln\eta+(\beta-1)\ln t_i\right]-\sum_i\left(\frac{t_i}\eta\right)^\beta .$$

At fixed $\beta$, $\partial l/\partial\ln\eta=\beta[\sum(t_i/\eta)^\beta-r]$ changes from positive to negative once as $\eta$ grows. The maximum is at

$$\eta^\beta=\frac1r\sum_i t_i^\beta .$$

Survivors enter the sum but not the count $r$. Inserting this $\eta$ turns the last sum of $l$ into $r$ and leaves a function of $\beta$ alone:

$$l_1(\beta)=r\ln\beta-r\ln\left(\frac1r\sum t_i^\beta\right)+(\beta-1)\sum\delta_i\ln t_i-r .$$

Its derivative is $-r\,g(\beta)$, with

$$g(\beta)=\frac{\sum t_i^\beta\ln t_i}{\sum t_i^\beta}-\frac1\beta-\frac1r\sum\delta_i\ln t_i .$$

The first term is a mean of $\ln t_i$ with weights proportional to $t_i^\beta$. Differentiating those weights gives the weighted variance of $\ln t_i$, so $g'=\text{variance}+1/\beta^2>0$. As $\beta\to0$, $g\to-\infty$. As $\beta\to\infty$ the longest time takes all the weight, and $g$ tends to the largest $\ln t_i$ minus the mean $\ln t$ of the failures. A finite root therefore exists if and only if that difference is positive, and it is then unique. The condition fails when all failures coincide and no device lasted longer.

The algorithm for the estimate is:

1. Check the existence condition.
2. Iterate $\beta\leftarrow\beta-g/g'$, limiting each step to a factor of three. Bisection is a sure fallback because $g$ is monotone.
3. Compute $\eta$, then $\hat y_p=\hat\mu+\hat\sigma w$.

## Thirty capacitors

Synthetic lives were drawn with $\eta=60$ h and $\beta=3$. Twenty capacitors were tested until 60 h and ten until 30 h. The failures, in hours, were

- first group: 12.8, 35.5, 36.3, 40.2, 40.7, 42.2, 48.9, 49.7, 49.9, 53.5, 54.2, 57.6, 57.8, 57.9, with 6 survivors;
- second group: 16.9, 23.5, 25.3, with 7 survivors.

So $r=17$, and the failures have mean $\ln t=3.6421$. The score is $g(3)=-0.0171$ and $g(4)=0.1037$, which brackets the root. A straight line between them crosses zero at $3+0.0171/0.1208=3.14$; iteration gives $\hat\beta=3.112$ and $\hat\eta=56.4$ h.

The target is 100 ppm, for which $w=-9.2103$:

$$\hat y_p=4.0326-0.32132\times9.2103=1.073,\qquad \hat t_p=2.92\ \text{h}.$$

The true value is 2.79 h. This closeness says little about reliability: no device failed before 12.8 h, so the estimate rests on the assumed form of the tail.

## The standard error

Let $z_i=(\ln t_i-\mu)/\sigma$. Then $(t_i/\eta)^\beta=e^{z_i}$ and

$$l=\sum\delta_i(-\ln\sigma+z_i-\ln t_i)-\sum e^{z_i}.$$

Using $\partial z_i/\partial\mu=-1/\sigma$ and $\partial z_i/\partial\sigma=-z_i/\sigma$,

$$l_\mu=\frac1\sigma\left(\sum e^{z_i}-r\right),\qquad l_\sigma=\frac1\sigma\left(\sum z_ie^{z_i}-\sum\delta_iz_i-r\right).$$

Both brackets vanish at the maximum, so the second derivatives there come from differentiating the brackets alone. Let $m$ and $v$ be the mean and variance of $z_i$ with weights $e^{z_i}/r$, which sum to 1. Then

$$-l_{\mu\mu}=\frac r{\sigma^2},\qquad -l_{\mu\sigma}=\frac{rm}{\sigma^2},$$

$$-l_{\sigma\sigma}=\frac1{\sigma^2}\left[\sum(z_i+z_i^2)e^{z_i}-\sum\delta_iz_i\right]=\frac r{\sigma^2}(1+v+m^2).$$

The last step used $\sum z_ie^{z_i}-\sum\delta_iz_i=r$ and $\sum z_i^2e^{z_i}=r(v+m^2)$. In large samples the inverse of this matrix is the covariance of the estimates:

$$C=\frac{\sigma^2}{r(1+v)}\begin{pmatrix}1+v+m^2&-m\\-m&1\end{pmatrix}.$$

The variance of $\hat\mu+\hat\sigma w$ is $C_{\mu\mu}+2wC_{\mu\sigma}+w^2C_{\sigma\sigma}$. Its numerator is $1+v+m^2-2mw+w^2=1+v+(w-m)^2$, so

$$\boxed{s^2=\frac{\hat\sigma^2}{r}\left[1+\frac{(w-m)^2}{1+v}\right]}$$

The 1 is the cost of locating the distribution; the second term is the cost of extrapolating away from $w=m$. Two limits show the effect of censoring.

**All devices fail, large sample.** The variable $H=e^z$ is exponentially distributed, and the weights turn its density into $He^{-H}$. The generating function of $\ln H$ is then $\int H^{1+\epsilon}e^{-H}dH=\Gamma(2+\epsilon)$. Its logarithm is $\ln(1+\epsilon)+\ln\Gamma(1+\epsilon)=(1-\gamma_E)\epsilon+(\pi^2/6-1)\epsilon^2/2+\dots$, where $\gamma_E$ is Euler's constant. Hence $m=1-\gamma_E$ and $1+v=\pi^2/6$.

**Few fail before a common stop $c$.** Survivors carry nearly all the weight, so $v\to0$ and $m\to\beta\ln(c/\eta)$. Extrapolation is then measured from the stopping time.

In the example $m=-0.2153$ and $v=0.4268$, and

$$s^2=\frac{0.32132^2}{17}\left[1+\frac{8.995^2}{1.4268}\right]=0.00607\,(1+56.7)=0.350,\qquad s=0.592 .$$

Numerical second differences of the likelihood give the same variance, 0.3505. Nearly all of it comes from extrapolation.

## Three kinds of bound

**Normal bound.** If $\hat y_p$ is treated as normal, the bounds are $\hat y_p\mp1.645\,s$. Working in $\ln t$ keeps the lifetime positive. The lower bound is $e^{1.073-0.974}=1.10$ h and the upper is 7.74 h.

**Likelihood-ratio bound.** Hold $y_p=y$ fixed and put $u_i=\ln t_i-y$. Since $(t_i/\eta)^\beta=ke^{\beta u_i}$,

$$l=r\ln(\beta k)+\beta\sum\delta_iu_i-\sum\delta_i\ln t_i-k\sum e^{\beta u_i}.$$

The derivative $r/\beta+\sum\delta_iu_i-k\sum u_ie^{\beta u_i}$ falls steadily with $\beta$, so bisection finds the best $\beta$ for each $y$. Near the overall maximum $\hat l$, $l$ is quadratic, and maximizing it at fixed $y$ leaves $\hat l-(y-\hat y_p)^2/2s^2$. The bounds matching 1.645 standard errors therefore solve

$$2\left[\hat l-\max_\beta l(\beta,y)\right]=1.645^2 .$$

There is one solution on each side. In the variables $\beta$ and $a=\beta y$, $l$ is a sum of $r\ln\beta$, linear terms and $-k\sum e^{\beta\ln t_i-a}$, all concave. The region where $l$ exceeds a given level is therefore convex, and the continuous function $y=a/\beta$ maps it to a single interval. Here the bounds are 0.84 h and 6.45 h.

**Calibrated bound.** Write each life as $\ln T_i=\mu+\sigma\ln E_i$, with $E_i$ a unit exponential variable. A device with stopping time $c_i$ fails on test if $E_i\le(c_i/\eta)^\beta$. Shifting and stretching all log times shifts and stretches the estimates equally and leaves $m$ and $v$ unchanged. The ratio

$$Q=\frac{\hat y_p-y_p}{s}$$

therefore has a distribution that, for given $w$, depends on the parameters through the scaled stopping times $(c_i/\eta)^\beta$ alone. Simulate experiments with the fitted parameters and the real stopping times, compute $Q$ for each (leaving out samples with fewer than two failures), and take its 95 % quantile $q$. The lower bound is $\hat y_p-qs$. It is approximate because the scaled stopping times are themselves estimated.

The simulated 5 % and 95 % quantiles are $-1.23$ and $2.32$, in place of $\mp1.645$. The asymmetry can be traced. Keeping the largest terms in $|w|$, $\hat y_p-y_p\approx(\hat\sigma-\sigma)w$ and $s\approx\hat\sigma|w|/\sqrt{r(1+v)}$. As $w<0$,

$$Q\approx\sqrt{r(1+v)}\left(\frac\sigma{\hat\sigma}-1\right).$$

A sample that looks too narrow gives an optimistic percentile and, at the same time, too small a standard error. The calibrated bounds are $e^{1.073-2.318\times0.592}=0.74$ h and 6.07 h.

In 2000 repeated experiments with the true parameters and the same stopping times, the lower bounds lay below the true $t_p$ in these proportions:

- normal: 87.1 %;
- likelihood ratio: 93.4 %;
- calibrated: 94.9 %.

The simulation noise is about 0.5 percentage points for proportions near 95 % and 0.75 for the normal bound. The normal bound thus misses more than twice as often as the intended 5 %. With ten times as many devices, 2000 experiments gave a coverage of 94.2 %, again with a noise of about 0.5 points. The shortfall of a one-sided normal bound shrinks only as the inverse square root of the number of devices, so about 2 points should be expected there. For this test plan the calibrated bound is the one to report.

## When unfinished tests are mishandled

*Discarding survivors* fits the distribution of those that happened to fail on test. For the same test plan, the large-sample limit of that fit has $\beta=3.59$ and $\eta=44.6$ h. The low scale changes $\ln t_p$ by $\ln(44.56/60)=-0.298$; the high shape changes it by $9.210(1/3-1/3.589)=+0.504$. The errors partly cancel, leaving $t_p$ too long by a factor $e^{0.206}=1.23$: 3.42 h against 2.79 h. A simulated sample of 21000 devices gave 3.46 h with survivors discarded and 2.85 h with them included.

*Removing devices because they are about to fail* breaks the censoring assumption. Suppose one third are withdrawn at 90 % of their lives and all others run to failure. At fixed $\beta=3$, the sum of $t^\beta$ per failure grows by $(2/3+0.9^3/3)/(2/3)=1.36$, which raises $\eta$ by $1.36^{1/3}=1.11$. The simulated fit, with $\beta$ free, gives 66.7 h instead of 60 h. The shape is biased too. The withdrawn devices carry a share $0.243/0.910=0.27$ of the weights in $g$ and lower its first term by $0.27\times|\ln0.9|=0.028$; with $g'\approx0.185$ the root moves to $\beta\approx3.15$. Together the two shifts make $t_p$ too long by a factor of about 1.3. A withdrawal triggered by rising leakage would act this way if the leakage foretells breakdown.

## From capacitors to devices

If a device consists of $N$ independent areas, each like the capacitor, it survives when all of them do. Its survival probability is $e^{-N(t/\eta)^\beta}$, so $k$ becomes $k/N$. For $N=100$ the estimate falls by $100^{-0.3213}=0.228$ to 0.67 h, and its likelihood-ratio lower bound to 0.10 h.

The parameters are meant for the rough regime of a 50 nm SiO2 gate oxide, stressed at 9.5 MV/cm (47.5 V) and 423 K. That field is close to the breakdown strength of SiO2, roughly 10 MV/cm, and far above normal use. The scale and shape are assumed round values, and real oxides differ with processing; intrinsic breakdown of an oxide this thick is usually reported with a steeper slope than $\beta=3$. The 60 h scale is probably optimistic at this field: for an oxide on silicon without trapped charge, estimates of the tunnel current range from roughly 0.03 to 3 mA/cm², depending on the assumed barrier height and tunnelling mass. That would pass some 6 to 600 C/cm² in 60 h, and over most of that range thick oxides often fail after less. The example illustrates the statistics and does not predict the life of a particular oxide. Real devices can also break the assumption of a single population. Suppose 0.1 % of parts are defective, with exponentially distributed lives of mean 1 h. The 100 ppm time then drops from 2.92 h to 0.105 h, below all three lower bounds for the capacitor, yet a sample of thirty contains no such part with probability 97 %. Screening large numbers of parts addresses this; a better confidence formula does not.

Other neglected effects can be sized with rough assumed constants. Let $\ln(\text{life})$ fall by $\gamma=3.5$ per MV/cm.

- A 1 % normal thickness spread at fixed voltage shifts log life by $b=3.5\times9.5\times0.01=0.33$ per standard deviation. In the low tail $F\approx(t/\eta)^\beta$, whose average over the spread gains a factor $e^{\beta^2b^2/2}$. Hence $t_p$ changes by $e^{-\beta b^2/2}=0.84$. This applies to a spread that the tested capacitors do not share; a spread within the sample is largely absorbed into the fitted $\beta$.
- With an activation energy of 0.7 eV, running at 448 K instead of 423 K divides life by 2.9.
- Going down to 4 MV/cm, a life exponential in field gains $3.5\times5.5/\ln10=8.4$ decades. A life exponential in the reciprocal field, with the same slope at 9.5 MV/cm, gains $9.5/4$ times as many, 19.9 decades.

The last difference dwarfs the sampling error. The bounds above therefore apply at the stress condition; a lifetime in service also needs evidence for the field law, from tests at several fields. The numerical output lists most of the values used here; the tunnel current and breakdown strength are rough outside estimates.

## Table of computed values

```
true eta 60 h, beta 3, p 100 ppm
true t_p 2.785 h
stop 60 h: 14 failed, 6 alive
  failure times (h): 12.8 35.5 36.3 40.2 40.7 42.2 48.9 49.7
  failure times (h): 49.9 53.5 54.2 57.6 57.8 57.9
stop 30 h: 3 failed, 7 alive
  failure times (h): 16.9 23.5 25.3
failures r 17, mean ln(t/h) of failures 3.64211
score g at beta 2: -0.24189
score g at beta 3: -0.01709
score g at beta 4: 0.10371
score g at beta 5: 0.17802
fit: beta 3.1122, eta 56.408 h
mu 4.03261, sigma 0.32132, w -9.21029
weighted mean m -0.21531, weighted variance v 0.42681
ln(t_p/h) 1.07319, standard error 0.59200
variance by formula 0.35046, by differences 0.35046
estimated t_p 2.925 h
normal quantile 1.6449
pivot quantiles 5% -1.2345, 95% 2.3184
one-sided 95% bounds on t_p, lower and upper (h):
  normal 1.1045, 7.7442
  likelihood ratio 0.8408, 6.4544
  calibrated 0.7413, 6.0741
lower-bound coverage from 2000 experiments (%):
  normal 87.1, ratio 93.4
  calibrated 94.9, noise 0.49
  normal, tenfold sample 94.2
tenfold sample: spread / mean standard error 1.012
median estimated t_p / true 1.092
large sample of 21000: t_p 2.849 h
  survivors discarded: t_p 3.459 h
  its predicted limit: t_p 3.423 h
  limit beta 3.589, eta 44.56 h
one third pulled at 90% of life: eta 66.72 h
area x100: t_p 0.6660 h
  ratio lower bound 0.1015 h
oxide 50 nm, stress 9.5 MV/cm
  oxide voltage 47.5 V
defects 0.1%, mean life 1 h
  t_p 0.1054 h, chance none in test 97.0%
1% thickness spread: t_p factor 0.842
activation 0.7 eV, 423 to 448 K
  life divided by 2.92
field slope 3.5 cm/MV, use field 4.0 MV/cm
  exponential law gain 8.36 decades
  reciprocal law gain 19.86 decades
  10% slope error: life factor 6.86
```
